# Misfit threshold for solitons in a continuum Frenkel-Kontorova interface: verification in Python

```python
# Result under test: a continuum Frenkel-Kontorova film with energy per width
#   integral of (k/2)(u' - f)^2 + V(1 - cos(2 pi u/b))
# first gains energy from misfit solitons at f_c = (4/pi) sqrt(V/k).
# u: displacement from registry, f: misfit, k: film stiffness (eV/nm^2),
# V: half the corrugation (eV/nm^2), b: period (nm), ell: soliton width (nm).
# Inputs are rough round values for illustration, not those of a real material.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, bmat, identity
from scipy.sparse.linalg import spsolve
from scipy.special import ellipe, ellipk

k, V, b = 180.0, 0.025, 0.70
wave = 2 * np.pi / b
f_c = 4 / np.pi * np.sqrt(V / k)
ell = b / (2 * np.pi) * np.sqrt(k / V)
line_energy = 4 * b / np.pi * np.sqrt(k * V)
f_entry = 2 * np.sqrt(V / k)
curvature = V * wave**2


def corrugation(u, r=0.0):
    """Registry energy; r is the relative weight of a second harmonic."""
    return V * (1 - np.cos(wave * u)) + r * V * (1 - np.cos(2 * wave * u))


def soliton_energy(period, cells, r=0.0, carrier_spring=None):
    """Minimised energy of one soliton per period, without the misfit term.

    By symmetry only half a period is solved, from u = b/2 to u = b.
    With carrier_spring the lower layer (same stiffness) may also move.
    """
    h = period / 2 / cells
    x = np.linspace(0, period / 2, cells + 1)
    top = b / 2 + b / 2 * np.tanh(x / (1.5 * ell)) / np.tanh(x[-1] / (1.5 * ell))
    low = np.zeros_like(top)
    n = cells - 1
    lap = diags([-1, 2, -1], [-1, 0, 1], shape=(n, n)) * (k / h)

    def elastic_force(y):
        return k / h * (2 * y[1:-1] - y[:-2] - y[2:])

    for iteration in range(80):
        d = (top - low)[1:-1]
        slope = h * V * wave * (np.sin(wave * d) + 2 * r * np.sin(2 * wave * d))
        if iteration < 20:   # upper bound on curvature: energy cannot rise
            bend = np.full(n, h * curvature * (1 + 4 * abs(r)))
        else:                # full Newton steps
            bend = h * curvature * (np.cos(wave * d) + 4 * r * np.cos(2 * wave * d))
        D = diags(bend)
        if carrier_spring is None:
            step = spsolve((lap + D).tocsc(), -(elastic_force(top) + slope))
            top[1:-1] += step
        else:
            spring = h * carrier_spring
            H = bmat([[lap + D, -D], [-D, lap + D + spring * identity(n)]])
            g = np.concatenate([elastic_force(top) + slope,
                                elastic_force(low) - slope + spring * low[1:-1]])
            step = spsolve(H.tocsc(), -g)
            top[1:-1] += step[:n]
            low[1:-1] += step[n:]
        if iteration >= 20 and np.max(np.abs(step)) < 1e-9 * b:
            break
    else:
        raise RuntimeError("soliton minimisation did not converge")
    local = corrugation(top - low, r)
    if carrier_spring is not None:
        local = local + carrier_spring * low**2 / 2
    stretch = k / (2 * h) * (np.sum(np.diff(top)**2) + np.sum(np.diff(low)**2))
    return 2 * (stretch + h * (np.sum(local) - (local[0] + local[-1]) / 2))


# Threshold from direct minimisation, with mesh convergence
coarse = soliton_energy(24 * ell, 360)
fine = soliton_energy(24 * ell, 720)
f_numeric = fine / (k * b)
mesh_shift = (fine - coarse) / fine
assert abs(f_numeric / f_c - 1) < 1e-4
assert abs(mesh_shift) < 3e-4

# Lower bound on the energy of any profile with one net soliton
rng = np.random.default_rng(4)
x = np.linspace(-18 * ell, 18 * ell, 7201)
lowest_ratio = np.inf
for trial in range(300):
    width = ell * rng.uniform(0.7, 1.4)
    u = 2 * b / np.pi * np.arctan(np.exp(x / width))
    u += b * rng.normal(0, 0.05) * np.exp(-((x / ell - rng.uniform(-3, 3))**2))
    density = k / 2 * np.gradient(u, x)**2 + corrugation(u)
    energy = np.sum((density[1:] + density[:-1]) / 2 * np.diff(x))
    lowest_ratio = min(lowest_ratio, energy / line_energy)
assert lowest_ratio > 1 - 1e-5

# No soliton spacing pays just below threshold
spacings = ell * np.geomspace(1.0, 30.0, 30)
below = [(soliton_energy(L, 400) - k * 0.99 * f_c * b) / L for L in spacings]
assert min(below) > 0


def array_state(ratio):
    """Spacing and energy gain per area from the elliptic-integral solution."""
    m = brentq(lambda m: ellipe(m) / np.sqrt(m) - ratio, 0.01, 1 - 1e-12)
    return 2 * ell * np.sqrt(m) * ellipk(m), 2 * V * (1 - m) / m


array_checks = []
for ratio in (1.05, 1.20):
    best = minimize_scalar(
        lambda L: (soliton_energy(L, 400) - k * ratio * f_c * b) / L,
        bounds=(2 * ell, 14 * ell), method="bounded")
    L_formula, gain_formula = array_state(ratio)
    assert best.fun < 0
    assert abs(best.x / L_formula - 1) < 3e-3
    assert abs(-best.fun / gain_formula - 1) < 3e-3
    array_checks.append((ratio, best.x))


def relax_free_film(f):
    """Overdamped motion of an initially coherent film with free ends."""
    n, h = 481, 0.05 * ell
    mass = np.full(n, h)
    mass[[0, -1]] = h / 2
    K = np.diag(np.full(n, 2.0)) - np.eye(n, k=1) - np.eye(n, k=-1)
    K[0, 0] = K[-1, -1] = 1
    dt = 0.2 / curvature
    propagate = np.linalg.inv(np.diag(mass / dt) + k / h * K)
    pull = np.zeros(n)
    pull[0], pull[-1] = -k * f, k * f
    u = np.zeros(n)
    for _ in range(2500):
        u = propagate @ (mass * (u / dt - V * wave * np.sin(wave * u)) + pull)
    return u


held = relax_free_film(0.97 * f_entry)
entered = relax_free_film(1.03 * f_entry)
held_end = held[-1] / b
entered_count = (entered[-1] - entered[0]) / b
assert abs(held_end - np.arcsin(0.97) / np.pi) < 0.01
assert entered_count > 2

# Neglected effect: shape of the corrugation (same height at u = b/2)
shape_shift = {}
for r in (-0.10, 0.25):
    direct = soliton_energy(24 * ell, 720, r=r) / (k * b)
    integral = quad(lambda u: np.sqrt(2 * corrugation(u, r) / k), 0, b)[0] / b
    assert abs(direct / integral - 1) < 5e-4
    shape_shift[r] = integral / f_c - 1

# Neglected effects: nonlinear film elasticity and lateral contraction
nodes, weights = np.polynomial.legendre.leggauss(32)
u_nodes, u_weights = b * (nodes + 1) / 2, b * weights / 2
nu_film, nu_carrier, softening = 0.25, 0.30, 6.0


def general_threshold(beta, poisson_product):
    def net_energy(f):
        def phi(e):
            return k * (e**2 / 2 - beta * e**3 / 6 - poisson_product * f * e)

        def dphi(e):
            return k * (e - beta * e**2 / 2 - poisson_product * f)

        total = 0.0
        for u, w in zip(u_nodes, u_weights):
            s = brentq(lambda s: -s * dphi(f - s) - phi(f - s) + phi(f)
                       - corrugation(u), 0, 0.06, xtol=1e-14)
            total -= w * dphi(f - s)
        return total
    return brentq(net_energy, 0.6 * f_c, 1.5 * f_c, xtol=1e-12)


assert abs(general_threshold(0, 0) / f_c - 1) < 1e-6
lateral_shift = general_threshold(0, nu_film * nu_carrier) / f_c - 1
assert abs((1 + lateral_shift) * (1 - nu_film * nu_carrier) - 1) < 1e-6
tension_shift = general_threshold(softening, 0) / f_c - 1
compression_shift = general_threshold(-softening, 0) / f_c - 1
first_order = np.pi**2 / 48 * softening * f_c
assert abs((tension_shift - compression_shift) / 2 - first_order) < 1e-3

# Neglected effect: lower layer held by finite springs
spring_ratio = 10.0
stiff = soliton_energy(24 * ell, 720, carrier_spring=1e6 * curvature)
assert abs(stiff / fine - 1) < 1e-4
yielding = soliton_energy(24 * ell, 720, carrier_spring=spring_ratio * curvature)
yield_shift = yielding / fine - 1
assert yield_shift < 0

# Neglected effect: atomic discreteness, one site per period b
discrete_shift = soliton_energy(2 * 180 * b, 180) / line_energy - 1
assert abs(discrete_shift) < 0.01

# Neglected effect: thermal smearing of the corrugation (harmonic, classical,
# lower layer fixed; the free energy of the soliton itself is not included)
temperature = 300.0
kT = constants.k * temperature / constants.e
shear = k * (1 - nu_film) / 2


def mean_square(points):
    q = (np.arange(points) + 0.5) / points * np.pi / b
    qx, qy = np.meshgrid(q, q)
    return kT / b**2 * np.mean(1 / (k * qx**2 + shear * qy**2 + curvature))


u2 = mean_square(800)
assert abs(mean_square(400) / u2 - 1) < 1e-3
thermal_shift = np.exp(-np.pi**2 * u2 / b**2) - 1

print(f"film stiffness k (rough input)        {k:.0f} eV/nm^2")
print(f"corrugation amplitude V (rough input) {V:.3f} eV/nm^2")
print(f"period b (rough input)                {b:.2f} nm")
print(f"sqrt(V/k)                             {np.sqrt(V / k):.6f}")
print(f"threshold misfit f_c, formula         {100 * f_c:.4f} %")
print(f"threshold misfit, minimisation        {100 * f_numeric:.4f} %")
print(f"mesh-halving shift of threshold       {100 * mesh_shift:.4f} %")
print(f"soliton width ell                     {ell:.3f} nm")
print(f"ratio ell/b                           {ell / b:.2f}")
print(f"soliton line energy                   {line_energy:.4f} eV/nm")
print(f"film tension k f_c at threshold       {k * f_c:.3f} eV/nm^2")
print(f"lowest trial energy / line energy     {lowest_ratio:.5f}")
print(f"lowest net energy at 0.99 f_c         {min(below):.3e} eV/nm^2")
print(f"free-end entry misfit                 {100 * f_entry:.4f} %")
print(f"end displacement at 0.97 entry misfit {held_end:.4f} b")
print(f"arcsin formula for that displacement  {np.arcsin(0.97) / np.pi:.4f} b")
print(f"solitons entered at 1.03 entry misfit {entered_count:.2f} (end to end, in b)")
for ratio in (1.001, 1.01, 1.05, 1.20):
    L, gain = array_state(ratio)
    print(f"f/f_c = {ratio:.3f}: spacing {L:.2f} nm, gain {gain:.3e} eV/nm^2")
for ratio, L in array_checks:
    print(f"f/f_c = {ratio:.3f}: spacing by minimisation {L:.2f} nm")
print("Shifts of f_c from neglected effects (relative):")
for r, shift in shape_shift.items():
    print(f"  second harmonic {r:+.2f} V              {100 * shift:+.2f} %")
print(f"  Poisson ratios film, carrier (rough) {nu_film:.2f}, {nu_carrier:.2f}")
print(f"  lateral contraction of carrier      {100 * lateral_shift:+.2f} %")
print(f"  softening coefficient beta (rough)  {softening:.1f}")
print(f"  nonlinear film, stretched carrier   {100 * tension_shift:+.2f} %")
print(f"  nonlinear film, compressed carrier  {100 * compression_shift:+.2f} %")
print(f"  first-order size of nonlinear shift {100 * first_order:.2f} %")
print(f"  carrier spring / interlayer spring  {spring_ratio:.0f}")
print(f"  yielding lower layer                {100 * yield_shift:+.2f} %")
print(f"  lattice discreteness                {100 * discrete_shift:+.4f} %")
print(f"  temperature for thermal estimate    {temperature:.0f} K")
print(f"  rms thermal displacement            {np.sqrt(u2):.5f} nm")
print(f"  thermal smearing                    {100 * thermal_shift:+.3f} %")
print("PASS")
```

It prints:

```
film stiffness k (rough input)        180 eV/nm^2
corrugation amplitude V (rough input) 0.025 eV/nm^2
period b (rough input)                0.70 nm
sqrt(V/k)                             0.011785
threshold misfit f_c, formula         1.5005 %
threshold misfit, minimisation        1.5005 %
mesh-halving shift of threshold       0.0012 %
soliton width ell                     9.453 nm
ratio ell/b                           13.50
soliton line energy                   1.8907 eV/nm
film tension k f_c at threshold       2.701 eV/nm^2
lowest trial energy / line energy     1.00003
lowest net energy at 0.99 f_c         6.654e-05 eV/nm^2
free-end entry misfit                 2.3570 %
end displacement at 0.97 entry misfit 0.4221 b
arcsin formula for that displacement  0.4218 b
solitons entered at 1.03 entry misfit 4.86 (end to end, in b)
f/f_c = 1.001: spacing 101.70 nm, gain 1.701e-05 eV/nm^2
f/f_c = 1.010: spacing 77.56 nm, gain 2.172e-04 eV/nm^2
f/f_c = 1.050: spacing 60.02 nm, gain 1.358e-03 eV/nm^2
f/f_c = 1.200: spacing 43.88 nm, gain 7.045e-03 eV/nm^2
f/f_c = 1.050: spacing by minimisation 60.02 nm
f/f_c = 1.200: spacing by minimisation 43.88 nm
Shifts of f_c from neglected effects (relative):
  second harmonic -0.10 V              -7.14 %
  second harmonic +0.25 V              +14.78 %
  Poisson ratios film, carrier (rough) 0.25, 0.30
  lateral contraction of carrier      +8.11 %
  softening coefficient beta (rough)  6.0
  nonlinear film, stretched carrier   +1.93 %
  nonlinear film, compressed carrier  -1.78 %
  first-order size of nonlinear shift 1.85 %
  carrier spring / interlayer spring  10
  yielding lower layer                -1.47 %
  lattice discreteness                -0.0076 %
  temperature for thermal estimate    300 K
  rms thermal displacement            0.01155 nm
  thermal smearing                    -0.268 %
PASS
```
